# Energy transfer to a free surface atom: the Baule fraction: test program

```python
"""Energy transfer in a head-on elastic collision with a free surface atom.

Result under test: a particle with kinetic energy K at impact gives the atom
at rest the fraction f = 4 m/(1+m)^2, where m = particle mass / atom mass.
With a static surface well of depth D and incident energy E, K = E + D.
Also tested: trapping limit, thermal motion, off-centre hits, spring binding.
Internal units: eV, angstrom, ps; masses in eV ps^2/angstrom^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from pyscf.data import elements

MASS_UNIT = sc.atomic_mass * 1e4 / sc.e   # one atomic mass unit
KB = sc.k / sc.e                          # eV/K
HBAR = sc.hbar / sc.e * 1e12              # eV ps
HARTREE = sc.physical_constants["Hartree energy in eV"][0]


def baule(m):
    return 4 * m / (1 + m) ** 2


# Example parameters (rough typical values, except the element masses)
cu_u = elements.MASSES[elements.charge("Cu")]
w_u = elements.MASSES[elements.charge("W")]
gas_mass, atom_mass = cu_u * MASS_UNIT, w_u * MASS_UNIT
ratio = gas_mass / atom_mass
fraction = baule(ratio)
well = 3.0               # eV
temperature = 600.0      # K
quantum = 0.020          # eV, vibration of a surface atom
repulsion_range = 0.3    # angstrom
contact = 2.2            # angstrom
area = 7.0               # angstrom^2 per surface atom
beams = {"evaporated": 0.2, "sputtered": 5.0}   # eV
thermal = KB * temperature
omega_atom = quantum / HBAR


def repulsive(gap):
    """Force from the pair energy (1 eV) exp(-gap/range)."""
    return np.exp(-gap / repulsion_range) / repulsion_range


def morse(gap):
    """Force from a Morse pair energy with a well."""
    e = np.exp(-gap / repulsion_range)
    return 2 * well / repulsion_range * (e * e - e)


def fly(mg, ms, kinetic, force, gap, duration, omega=0.0, wall=None):
    """Integrate Newton's equations; return final x, velocity, y, velocity."""
    speed = np.sqrt(2 * kinetic / mg)

    def rhs(t, s):
        x, u, y, w = s
        push = force(y - x)
        pull = wall(x) if wall is not None else 0.0
        return [u, (pull - push) / mg, w, push / ms - omega**2 * y]

    sol = solve_ivp(rhs, (0, duration), [-gap, speed, 0.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    max_step=0.5 * repulsion_range / speed)
    assert sol.success
    return sol.y[:, -1]


# Test: symbolic solution of the two conservation laws
m, v, vp, Vp = sp.symbols("m v vp Vp", positive=True)
vp, Vp = sp.symbols("vp Vp", real=True)
roots = sp.solve([m * v - m * vp - Vp, m * v**2 - m * vp**2 - Vp**2],
                 [vp, Vp], dict=True)
hits = [r for r in roots if sp.simplify(r[Vp]) != 0]
assert len(hits) == 1
hit = hits[0]
assert sp.simplify(hit[Vp]**2 / (m * v**2) - baule(m)) == 0
assert sp.simplify(hit[Vp] - hit[vp] - v) == 0

# Test: trajectories for several mass ratios and two kinds of pair force
ratios = [0.1, ratio, 1.0, 1 / ratio, 5.0]
worst = 0.0
for force in (repulsive, morse):
    found = []
    for r in ratios:
        mg = r * atom_mass
        tau = repulsion_range / np.sqrt(2 * 5.0 / mg)
        end = fly(mg, atom_mass, 5.0, force, 25 * repulsion_range, 70 * tau)
        found.append(0.5 * atom_mass * end[3]**2 / 5.0)
    worst = max(worst, np.max(np.abs(np.array(found) - baule(np.array(ratios)))))
    assert int(np.argmax(found)) == 2
    assert abs(found[1] - found[3]) < 1e-6
assert worst < 1e-6


# Test: a static well accelerates the particle before the hit
def wall_force(x):
    return well * (1 - np.tanh((x + 6.0) / 0.5)**2) / (2 * 0.5)


end = fly(gas_mass, atom_mass, 5.0, repulsive, 12.0, 0.5, wall=wall_force)
well_transfer = 0.5 * atom_mass * end[3]**2
assert abs(well_transfer - fraction * (5.0 + well)) < 1e-5

# Test: both sides of the trapping limit
limit = 4 * ratio * well / (1 - ratio)**2
below = fly(gas_mass, atom_mass, 0.97 * limit, repulsive, 12.0, 4.0,
            wall=wall_force)
above = fly(gas_mass, atom_mass, 1.03 * limit, repulsive, 12.0, 4.0,
            wall=wall_force)
assert below[0] > -8.0 and below[1] > 0
assert above[0] < -10.0 and above[1] < 0


# Thermal surface atom: quadrature over its velocity, weighted by hit rate
def thermal_quadrature(kinetic):
    node, weight = np.polynomial.hermite.hermgauss(20)
    speed = np.sqrt(2 * kinetic / gas_mass)
    V = np.sqrt(2 * thermal / atom_mass) * node
    rate = weight * (speed - V)
    rate = rate / rate.sum()
    kick = (speed - V) / (0.5 / gas_mass + 0.5 / atom_mass)
    gain = ((atom_mass * V + kick)**2 - (atom_mass * V)**2) / (2 * atom_mass)
    mean = np.sum(rate * gain)
    return mean, np.sqrt(np.sum(rate * (gain - mean)**2))


# Off-centre hits: stiff two-dimensional contact between two spheres
def contact_fraction(offset):
    speed = np.sqrt(2 * 5.0 / gas_mass)
    reduced = gas_mass * atom_mass / (gas_mass + atom_mass)
    depth = 1e-4 * contact
    stiffness = reduced * speed**2 / depth**2

    def rhs(t, s):
        d = s[2:4] - s[0:2]
        r = np.hypot(d[0], d[1])
        push = stiffness * max(contact - r, 0.0) * d / r
        return np.concatenate([s[4:8], -push / gas_mass, push / atom_mass])

    start = [offset, -np.sqrt(contact**2 - offset**2), 0, 0, 0, speed, 0, 0]
    sol = solve_ivp(rhs, (0, 2 * np.pi * depth / speed), start, rtol=1e-9,
                    atol=1e-12, max_step=0.05 * depth / speed)
    assert sol.success
    return 0.5 * atom_mass * np.sum(sol.y[6:8, -1]**2) / 5.0


node, weight = np.polynomial.legendre.leggauss(3)
offsets = np.sqrt(area / np.pi * (node + 1) / 2)
direct = np.array([contact_fraction(b) for b in offsets])
assert np.max(np.abs(direct - fraction * (1 - offsets**2 / contact**2))) < 2e-3
off_factor = 1 - area / (2 * np.pi * contact**2)
assert abs(np.sum(weight * direct) / 2 - fraction * off_factor) < 2e-3


# Spring-bound surface atom
def spring_fraction(mg, kinetic, omega, times):
    tau = repulsion_range / np.sqrt(2 * kinetic / mg)
    end = fly(mg, atom_mass, kinetic, repulsive, 20 * repulsion_range,
              times * tau, omega=omega)
    assert end[2] - end[0] > 12 * repulsion_range
    return 0.5 * atom_mass * (end[3]**2 + omega**2 * end[2]**2) / kinetic


# Test: light-particle limit of the spring factor (corrections of order m)
light = 1e-3 * atom_mass
light_speed = np.sqrt(2 * 5.0 / light)
for z in (0.5, 1.0, 2.0):
    omega = z * light_speed / (np.pi * repulsion_range)
    got = spring_fraction(light, 5.0, omega, 60) / baule(1e-3)
    assert abs(got / (z / np.sinh(z))**2 - 1) < 0.02

print(f"Copper mass: {cu_u:.3f} u")
print(f"Tungsten mass: {w_u:.2f} u")
print(f"Mass ratio m: {ratio:.4f}")
print(f"Baule fraction f: {fraction:.4f}")
print(f"Rebound velocity / impact velocity: {(ratio-1)/(ratio+1):.4f}")
print(f"Struck-atom velocity / impact velocity: {2*ratio/(1+ratio):.4f}")
print(f"Largest trajectory error in f, all mass ratios: {worst:.1e}")
print(f"Well depth D: {well:.1f} eV")
print(f"Trapping limit E_c, head-on hit on a free atom: {limit:.2f} eV = {limit/HARTREE:.4f} hartree")
print(f"Trajectory transfer, E = 5 eV with well: {well_transfer:.4f} eV")
print(f"Substrate temperature: {temperature:.0f} K; kT: {thermal:.4f} eV")
print(f"Vibrational quantum: {quantum:.3f} eV")
print(f"Vibration period: {2*np.pi/omega_atom:.3f} ps")
print(f"Repulsion range: {repulsion_range:.1f} angstrom")
print(f"Contact distance: {contact:.1f} angstrom")
print(f"Area per surface atom: {area:.1f} angstrom^2")
print(f"Mean off-centre factor, hard spheres: {off_factor:.4f}")

for name, energy in beams.items():
    impact = energy + well
    speed = np.sqrt(2 * impact / gas_mass)
    transfer = fraction * impact
    mean, spread = thermal_quadrature(impact)
    assert abs(mean - fraction * (impact - (1 - ratio/2) * thermal)) < 1e-9
    leading = fraction * (1 - ratio) / 2 * np.sqrt(2*impact*thermal/ratio)
    assert abs(spread / leading - 1) < 0.04
    bound = spring_fraction(gas_mass, impact, omega_atom, 150)
    both = bound * off_factor * impact
    wavelength = 2 * np.pi * HBAR / (gas_mass * speed)
    print(f"--- {name} beam, incident energy E: {energy:.1f} eV")
    print(f"Transfer without well, f E: {fraction*energy:.3f} eV")
    print(f"Energy at impact E + D: {impact:.1f} eV")
    print(f"Impact speed: {speed:.1f} angstrom/ps")
    print(f"Range / impact speed: {repulsion_range/speed:.4f} ps")
    print(f"Transfer with well: {transfer:.3f} eV = {transfer/HARTREE:.4f} hartree")
    print(f"Transfer with well / incident energy: {transfer/energy:.3f}")
    print(f"Energy left, E - transfer: {energy-transfer:.3f} eV")
    print(f"Thermal shift of mean transfer, free atom: {mean-transfer:.4f} eV")
    print(f"Thermal spread of transfer, free atom: {spread:.3f} eV")
    print(f"Transfer, mean off-centre hit: {off_factor*transfer:.3f} eV")
    print(f"Transfer, spring-bound atom: {bound*impact:.3f} eV")
    print(f"Spring-bound / free transfer: {bound/fraction:.3f}")
    print(f"Transfer, both factors multiplied (rough): {both:.3f} eV")
    print(f"Energy left with both factors (rough): {energy-both:.3f} eV")
    print(f"Quantum wavelength at impact: {wavelength:.4f} angstrom")

print("checks complete")
```

It prints:

```
Copper mass: 63.546 u
Tungsten mass: 183.84 u
Mass ratio m: 0.3457
Baule fraction f: 0.7636
Rebound velocity / impact velocity: -0.4863
Struck-atom velocity / impact velocity: 0.5137
Largest trajectory error in f, all mass ratios: 5.2e-11
Well depth D: 3.0 eV
Trapping limit E_c, head-on hit on a free atom: 9.69 eV = 0.3560 hartree
Trajectory transfer, E = 5 eV with well: 6.1084 eV
Substrate temperature: 600 K; kT: 0.0517 eV
Vibrational quantum: 0.020 eV
Vibration period: 0.207 ps
Repulsion range: 0.3 angstrom
Contact distance: 2.2 angstrom
Area per surface atom: 7.0 angstrom^2
Mean off-centre factor, hard spheres: 0.7698
--- evaporated beam, incident energy E: 0.2 eV
Transfer without well, f E: 0.153 eV
Energy at impact E + D: 3.2 eV
Impact speed: 31.2 angstrom/ps
Range / impact speed: 0.0096 ps
Transfer with well: 2.443 eV = 0.0898 hartree
Transfer with well / incident energy: 12.217
Energy left, E - transfer: -2.243 eV
Thermal shift of mean transfer, free atom: -0.0327 eV
Thermal spread of transfer, free atom: 0.248 eV
Transfer, mean off-centre hit: 1.881 eV
Transfer, spring-bound atom: 1.985 eV
Spring-bound / free transfer: 0.812
Transfer, both factors multiplied (rough): 1.528 eV
Energy left with both factors (rough): -1.328 eV
Quantum wavelength at impact: 0.0201 angstrom
--- sputtered beam, incident energy E: 5.0 eV
Transfer without well, f E: 3.818 eV
Energy at impact E + D: 8.0 eV
Impact speed: 49.3 angstrom/ps
Range / impact speed: 0.0061 ps
Transfer with well: 6.108 eV = 0.2245 hartree
Transfer with well / incident energy: 1.222
Energy left, E - transfer: -1.108 eV
Thermal shift of mean transfer, free atom: -0.0327 eV
Thermal spread of transfer, free atom: 0.389 eV
Transfer, mean off-centre hit: 4.702 eV
Transfer, spring-bound atom: 5.721 eV
Spring-bound / free transfer: 0.937
Transfer, both factors multiplied (rough): 4.404 eV
Energy left with both factors (rough): 0.596 eV
Quantum wavelength at impact: 0.0127 angstrom
checks complete
```
